# Coupled phonon–plasmon modes in doped GaAs: a program that tests the result

```python
"""Coupled longitudinal phonon-plasmon modes of n-type GaAs.
Result under test, for undamped long-wavelength motion:
  w(+,-)^2 = { L^2 + P^2 +- sqrt[(L^2 + P^2)^2 - 4 P^2 T^2] } / 2
L, T: LO and TO wavenumbers; P: plasma wavenumber screened by eps_inf.
For P = L: w^2 = L^2 +- L sqrt(L^2 - T^2), half lattice, half electrons.
All mode frequencies are wavenumbers in cm^-1; time factor exp(-i w t).
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.optimize import brentq, newton

# Inputs (material values are rough typical ones)
L, T, P = 292.0, 268.0, 292.0
eps_inf, mass_ratio, lattice_nm = 10.9, 0.067, 0.565
mass_ga, mass_as = 69.72, 74.92
mobility_cm2, to_width, gap_ev = 3000.0, 2.4, 1.42
temperature, laser_nm, refr_index = 300.0, 1064.0, 3.5

unit = 2 * np.pi * sc.c * 100            # rad/s per cm^-1
e, hbar = sc.e, sc.hbar
m = mass_ratio * sc.m_e
kT = sc.k * temperature
eps = sc.epsilon_0 * eps_inf
density = (P * unit)**2 * eps * m / e**2
cells = 4 / (lattice_nm * 1e-9)**3
mu_ion = mass_ga * mass_as / (mass_ga + mass_as) * sc.atomic_mass
split = np.sqrt(L**2 - T**2)
born = split * unit * np.sqrt(mu_ion * eps / cells) / e


def modes(plasma):
    total = L**2 + plasma**2
    root = np.sqrt(total**2 - 4 * plasma**2 * T**2)
    return np.sqrt((total - root) / 2), np.sqrt((total + root) / 2)


def dielectric(w, plasma):
    """Total dielectric function divided by eps_inf."""
    return 1 + (L**2 - T**2) / (T**2 - w**2) - plasma**2 / w**2


# Formula against zeros of the dielectric function at three densities
scan = []
for factor in (0.25, 1.0, 4.0):
    plasma = P * np.sqrt(factor)
    low = brentq(dielectric, 1.0, T * (1 - 1e-9), args=(plasma,))
    high = brentq(dielectric, L, np.hypot(L, plasma) + 1, args=(plasma,))
    assert np.allclose((low, high), modes(plasma), rtol=1e-9)
    between = np.linspace(T + 1e-3, L, 2000)
    assert np.all(dielectric(between, plasma) < 0)
    scan.append((factor, low, high))
w_low, w_high = modes(P)
special = np.sqrt([L**2 - L * split, L**2 + L * split])
assert np.allclose(special, (scan[1][1], scan[1][2]), rtol=1e-9)
assert abs(w_low - 227) < 0.5 and abs(w_high - 345) < 0.5


# Newton's equations in SI for ion pair and electron displacements
def acceleration(ion, electron):
    """Accelerations with the field fixed by zero displacement field D."""
    field = -(cells * born * e * ion - density * e * electron) / eps
    ion_acc = -(T * unit)**2 * ion + born * e * field / mu_ion
    return np.array([ion_acc, -e * field / m]) / unit**2


force = np.column_stack([acceleration(1.0, 0.0), acceleration(0.0, 1.0)])
values, vectors = np.linalg.eig(-force)
order = np.argsort(values.real)
assert np.allclose(np.sqrt(values[order].real), (w_low, w_high), rtol=1e-7)
shares, ratios = [], []
for k in order:
    ion, electron = vectors[:, k].real
    kin_ion = cells * mu_ion * ion**2
    kin_el = density * m * electron**2
    shares.append(kin_ion / (kin_ion + kin_el))
    ratios.append(-density * electron / (cells * born * ion))
assert np.allclose(shares, 0.5, atol=1e-6)
assert np.allclose(ratios, [-L / split, L / split], rtol=1e-6)

# Collision damping: polynomial against damped equations of motion
gamma = e / (m * mobility_cm2 * 1e-4) / unit
poly = np.polysub(np.polymul([-1, -1j * to_width, L**2], [1, 1j * gamma, 0]),
                  P**2 * np.array([-1, -1j * to_width, T**2]))
damped = np.roots(poly)
damped = np.sort_complex(damped[damped.real > 1])
state = np.block([[np.zeros((2, 2)), np.eye(2)],
                  [force, -np.diag([to_width, gamma])]])
motion = 1j * np.linalg.eigvals(state)
motion = np.sort_complex(motion[motion.real > 1])
assert len(damped) == len(motion) == 2
assert np.allclose(damped, motion, rtol=1e-6)
assert np.all(damped.imag < 0)

# Fermi-Dirac distribution of one velocity component at temperature
grid = np.linspace(-2.6e6, 2.6e6, 4001)
step = grid[1] - grid[0]
prefactor = 2 * (m / sc.h)**3 * 2 * np.pi * kT / m


def profile(v, chem):
    return np.log(1 + np.exp((chem - m * v**2 / 2) / kT))


chem = brentq(lambda x: prefactor * np.sum(profile(grid, x)) * step / density
              - 1, -10 * kT, 10 * kT, xtol=1e-32)
dos_integral = quad(lambda y: 2 * y**2 / (np.exp(y**2 - chem / kT) + 1),
                    0, 8)[0]
dos_density = (2 * m * kT / hbar**2)**1.5 / (2 * np.pi**2) * dos_integral
assert abs(dos_density / density - 1) < 1e-6
norm = np.sum(profile(grid, chem)) * step
v2_mean = np.sum(grid**2 * profile(grid, chem)) * step / norm
fermi = hbar**2 * (3 * np.pi**2 * density)**(2 / 3) / (2 * m)

# Electron response at finite wavevector; the path runs below the pole
wavevector = 4 * np.pi * refr_index / (laser_nm * 1e-9)
b_full = wavevector / unit               # cm^-1 per (m/s)
path_shift = 1e5                         # m/s, inside the analytic strip


def electron_term(w, b):
    v = grid - 1j * path_shift
    return -P**2 * np.sum(profile(v, chem) / (w - b * v)**2) * step / norm


b_small = b_full / 20
excess = -electron_term(w_low, b_small).real * w_low**2 / P**2 - 1
assert abs(excess / (3 * b_small**2 * v2_mean / w_low**2) - 1) < 5e-3
v_pole, dv = w_low / b_full, 100.0
slope = (profile(v_pole + dv, chem) - profile(v_pole - dv, chem)) / (2 * dv)
pole_part = -np.pi * P**2 / b_full**2 * slope / norm
assert abs(electron_term(w_low, b_full).imag / pole_part - 1) < 1e-4


def nonlocal_dielectric(w):
    return (L**2 - w**2) / (T**2 - w**2) + electron_term(w, b_full)


q_modes = [newton(nonlocal_dielectric, w0 - 0.5j, x1=w0 + 4 - 1j,
                  tol=1e-6, maxiter=100) for w0 in (w_low, w_high)]
for root in q_modes:
    assert abs(nonlocal_dielectric(root)) < 1e-6
    assert -b_full * path_shift < root.imag < 1e-6
assert w_low < q_modes[0].real < T and q_modes[1].real > w_high

# Nonparabolic band E(1 + alpha E) = hbar^2 k^2 / 2m, zero temperature
alpha = (1 - mass_ratio)**2 / (gap_ev * e)


def band_energy(k):
    return (np.sqrt(1 + 2 * alpha * hbar**2 * k**2 / m) - 1) / (2 * alpha)


def mass_factor(n):
    k = (3 * np.pi**2 * n)**(1 / 3)
    return np.sqrt(1 + 2 * alpha * hbar**2 * k**2 / m)


k_f = (3 * np.pi**2 * density)**(1 / 3)
dk = 1e-4 * k_f
speed = (band_energy(k_f + dk) - band_energy(k_f - dk)) / (2 * dk * hbar)
assert abs(hbar * k_f / speed / m / mass_factor(density) - 1) < 1e-6
density_np = brentq(lambda x: x - mass_factor(x * density), 0.5, 2) * density

to_mev = sc.h * sc.c * 100 / e * 1000
print(f"LO, TO, screened plasma: {L:.0f}, {T:.0f}, {P:.0f} cm^-1")
print(f"L^2 + P^2 = {L**2 + P**2:.0f} cm^-2")
print(f"P^2 T^2 = {P**2 * T**2:.5e} cm^-4")
print(f"sqrt(L^2 - T^2) = {split:.2f} cm^-1")
print(f"L sqrt(L^2 - T^2) = {L * split:.0f} cm^-2")
print(f"squared modes: {w_low**2:.0f}, {w_high**2:.0f} cm^-2")
print(f"lower mode: {w_low:.1f} cm^-1 = {w_low * to_mev:.1f} meV")
print(f"upper mode: {w_high:.1f} cm^-1 = {w_high * to_mev:.1f} meV")
for factor, low, high in scan:
    print(f"density x {factor:.2f}: modes {low:.1f}, {high:.1f} cm^-1")
print(f"lattice kinetic share, low/high: {shares[0]:.3f}, {shares[1]:.3f}")
print(f"P_el/P_lat, low/high: {ratios[0]:.3f}, {ratios[1]:.3f}")
print(f"eps_inf: {eps_inf}; mass: {mass_ratio} m0")
print(f"lattice constant: {lattice_nm} nm; gap: {gap_ev} eV")
print(f"ion masses Ga, As: {mass_ga}, {mass_as} u")
print(f"carrier density: {density * 1e-6:.2e} cm^-3")
print(f"Born charge from LO-TO splitting: {born:.2f} e")
print(f"mobility: {mobility_cm2:.0f} cm2/Vs; TO width: {to_width} cm^-1")
print(f"electron collision rate: {gamma:.1f} cm^-1")
for name, root in zip(("lower", "upper"), damped):
    print(f"with collisions, {name}: {root.real:.1f} cm^-1, "
          f"full width {-2 * root.imag:.1f} cm^-1")
print(f"temperature: {temperature:.0f} K; kT: {kT / e * 1000:.1f} meV")
print(f"Fermi energy at 0 K: {fermi / e * 1000:.1f} meV")
print(f"chemical potential at 300 K: {chem / e * 1000:.1f} meV")
print(f"light: {laser_nm:.0f} nm; refractive index: {refr_index}")
print(f"backscattering wavevector: {wavevector * 1e-9:.4f} nm^-1")
print(f"q times rms v_x: {b_full * np.sqrt(v2_mean):.1f} cm^-1")
for name, root in zip(("lower", "upper"), q_modes):
    print(f"finite q, no collisions, {name}: {root.real:.1f} cm^-1, "
          f"Landau full width {abs(2 * root.imag):.2g} cm^-1")
print(f"nonparabolic mass factor (0 K): {mass_factor(density_np):.3f}")
print(f"density with nonparabolic band: {density_np * 1e-6:.2e} cm^-3")
print("tests ok")
```

It prints:

```
LO, TO, screened plasma: 292, 268, 292 cm^-1
L^2 + P^2 = 170528 cm^-2
P^2 T^2 = 6.12400e+09 cm^-4
sqrt(L^2 - T^2) = 115.93 cm^-1
L sqrt(L^2 - T^2) = 33852 cm^-2
squared modes: 51412, 119116 cm^-2
lower mode: 226.7 cm^-1 = 28.1 meV
upper mode: 345.1 cm^-1 = 42.8 meV
density x 0.25: modes 130.8, 299.1 cm^-1
density x 1.00: modes 226.7, 345.1 cm^-1
density x 4.00: modes 261.6, 598.2 cm^-1
lattice kinetic share, low/high: 0.500, 0.500
P_el/P_lat, low/high: -2.519, 2.519
eps_inf: 10.9; mass: 0.067 m0
lattice constant: 0.565 nm; gap: 1.42 eV
ion masses Ga, As: 69.72, 74.92 u
carrier density: 6.94e+17 cm^-3
Born charge from LO-TO splitting: 2.20 e
mobility: 3000 cm2/Vs; TO width: 2.4 cm^-1
electron collision rate: 46.5 cm^-1
with collisions, lower: 227.2 cm^-1, full width 24.6 cm^-1
with collisions, upper: 343.7 cm^-1, full width 24.2 cm^-1
temperature: 300 K; kT: 25.9 meV
Fermi energy at 0 K: 42.7 meV
chemical potential at 300 K: 26.3 meV
light: 1064 nm; refractive index: 3.5
backscattering wavevector: 0.0413 nm^-1
q times rms v_x: 64.5 cm^-1
finite q, no collisions, lower: 241.2 cm^-1, Landau full width 1.1 cm^-1
finite q, no collisions, upper: 355.5 cm^-1, Landau full width 0.00035 cm^-1
nonparabolic mass factor (0 K): 1.053
density with nonparabolic band: 7.31e+17 cm^-3
tests ok
```
